**Anti-Bragg intensity of a crystal with a partly filled top layer**

A semi-infinite primitive cubic crystal with layer spacing a carries one extra layer of coverage θ. At momentum transfer q = π/a its coherent specular intensity follows I(θ)/I(0) = (1 − 2θ)², which is zero at half coverage and returns to one at completion. The program asserts the general formula, for several values of φ = qa, against an explicit sum over attenuated layers. It also asserts the split into coherent and diffuse intensity for random filling, the need for lateral coherence on an island pattern, and the same factor on the split rods of a regularly stepped surface whose terraces fill at random. For growth without transport between layers, integrated rate equations agree with exp(−4Θ), where Θ is the deposited amount in layers. For rough strontium titanate values at 10 keV, a recursion over atomic planes, with the partly filled layer smeared into a uniform sheet, leaves 2 × 10⁻⁶ of the initial intensity at half coverage. The output also shows that 0.05 of a layer misplaced into the second layer lowers the recovered intensity to 0.64.

## Program and output

```python
# Result under test: a semi-infinite primitive cubic crystal (layer spacing a)
# carrying one extra layer of coverage theta has the coherent specular intensity
#   I = |f|^2 [1 - 4 theta (1-theta) sin^2(phi/2)] / [4 sin^2(phi/2)],  phi = q a,
# so at phi = pi the ratio I(theta)/I(0) is (1 - 2 theta)^2: zero at half
# coverage, one at completion. f: amplitude of one cell; q: momentum transfer
# along the surface normal. Lengths are in nm unless a name says otherwise.
import cmath
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)

# Inputs: rough values for strontium titanate, and chosen settings
a = 0.39
energy_keV = 10.0
attenuation_length = 40e3
layer_time_s = 50.0
expansion_per_K = 1e-5
heating_K = 700.0
outward_shift = 0.02            # fraction of a
extra_vibration = 0.01          # rms along the normal
early_second_layer = 0.05       # layers
opening_rad = 1e-3

wavelength = const.h * const.c / (energy_keV * 1e3 * const.e) * 1e9
k = 2 * np.pi / wavelength
q = np.pi / a
sin_alpha = q / (2 * k)
loss = a / (attenuation_length * sin_alpha)   # amplitude loss per layer
layer_index = np.arange(200000)


def substrate(phi):
    """Explicit sum over attenuated layers, in units of f."""
    return np.exp(-(loss + 1j * phi) * layer_index).sum()


# General formula against the explicit sum, and position of the minimum
theta_grid = np.linspace(0, 1, 101)
for phi in (0.7, 1.5, 2.4, np.pi, 4.0):
    S_phi = substrate(phi)
    explicit = abs(S_phi + theta_grid * np.exp(1j * phi))**2
    s2 = np.sin(phi / 2)**2
    formula = (1 - 4 * theta_grid * (1 - theta_grid) * s2) / (4 * s2)
    # the attenuation changes the sum by a relative amount of order loss
    assert np.allclose(explicit, formula, rtol=2e-3, atol=1e-4)
    assert abs(theta_grid[np.argmin(explicit)] - 0.5) < 0.011
    assert abs(explicit.min() / explicit[0] - np.cos(phi / 2)**2) < 1e-3

S = substrate(np.pi)
assert abs(S - 0.5) < 1e-4


def ratio(theta):
    return abs(S - theta)**2 / abs(S)**2


table = [(th, ratio(th)) for th in (0.0, 0.25, 0.5, 0.75, 1.0)]
for th, value in table:
    assert abs(value - (1 - 2 * th)**2) < 1e-3
low = brentq(lambda th: ratio(th) - 0.01, 0.0, 0.5)
high = brentq(lambda th: ratio(th) - 0.01, 0.5, 1.0)

# Random filling: coherent peak, diffuse part, and constant zone total
side, draws = 64, 400
sites = side**2
random_results = []
for th in (0.3, 0.5):
    filled = rng.random((draws, side, side)) < th
    power = (abs(np.fft.fft2(S - filled))**2).mean(axis=0)
    coherent = power[0, 0] / sites**2
    diffuse = (power.sum() - power[0, 0]) / (sites - 1) / sites
    zone_total = power.sum() / sites**2
    assert abs(coherent - (0.5 - th)**2) < 1e-3
    assert abs(diffuse - th * (1 - th)) < 2e-3
    assert abs(zone_total - 0.25) < 1e-3
    random_results.append((th, coherent, diffuse, zone_total))

# Islands with a preferred spacing, covering half of the surface
box, spacing = 1024, 128
grid = (np.arange(box // spacing) + 0.5) * spacing
centres = np.array([(x, y) for x in grid for y in grid])
centres += rng.uniform(-0.2, 0.2, centres.shape) * spacing
xy = np.indices((box, box)).reshape(2, -1).T
distance = cKDTree(centres % box, boxsize=box).query(xy)[0]
islands = (distance < np.median(distance)).reshape(box, box)
assert abs(islands.mean() - 0.5) < 1e-5
island_power = abs(np.fft.fft2(S - islands))**2
assert island_power[0, 0] / (box**2 * abs(S))**2 < 1e-6
island_power[0, 0] = 0.0
ix, iy = np.unravel_index(np.argmax(island_power), island_power.shape)
freq = np.fft.fftfreq(box, d=a)
diffuse_q = 2 * np.pi * np.hypot(freq[ix], freq[iy])
assert abs(diffuse_q * spacing * a / (2 * np.pi) - 1) < 0.1


def patch_signal(width):
    """Intensities of separate coherent patches, averaged; bare surface = 1."""
    n = box // width
    means = (S - islands).reshape(n, width, n, width).mean(axis=(1, 3))
    return (abs(means)**2).mean() / abs(S)**2


small_patch, large_patch = patch_signal(4), patch_signal(512)
assert small_patch > 0.85 and large_patch < 0.01

# Detector opening in the surface plane, and the matching coherence lengths
dq_along = k * sin_alpha * opening_rad
dq_across = k * opening_rad
coherence_along = 2 * np.pi / dq_along
coherence_across = 2 * np.pi / dq_across
miscut_limit_deg = np.degrees(np.arctan(a / coherence_along))
assert diffuse_q > dq_across / 2

# Regular staircase: the specular rod splits; when the terraces fill at random,
# each part keeps the same factor
columns, terrace = 2**17, 512
parity = 1 - 2 * ((np.arange(columns) // terrace) % 2)
bare_steps = abs(np.fft.fft(S * parity))**2
rod = columns // (2 * terrace)
assert np.argmax(bare_steps[:columns // 2]) == rod
assert bare_steps[0] < 1e-9 * bare_steps[rod]
for th in (0.25, 0.5, 1.0):
    stepped = (S - (rng.random(columns) < th)) * parity
    split_ratio = abs(np.fft.fft(stepped)[rod])**2 / bare_steps[rod]
    assert abs(split_ratio - (1 - 2 * th)**2) < 0.02


# Growth without transport between layers: atoms stay where they land
def growth(amount, cover):
    below = np.concatenate(([1.0], cover[:-1]))
    return below - cover


amounts = np.array([0.5, 1.0])
solution = solve_ivp(growth, (0, 1), np.zeros(30), t_eval=amounts,
                     rtol=1e-9, atol=1e-12)
signs = (-1.0)**np.arange(1, 31)
poisson = abs(S + signs @ solution.y)**2 / abs(S)**2
assert np.allclose(poisson, np.exp(-4 * amounts), atol=2e-4)

# Recursion over atomic planes (point atoms, all electrons scatter): includes
# absorption, refraction and multiple scattering. Top plane TiO2, then SrO.
# The partly filled layer is smeared into uniform sheets, without islands.
Z_top, Z_low = 22 + 2 * 8, 38 + 8
r_e = const.physical_constants['classical electron radius'][0] * 1e9


def add_cell(R, theta):
    step = cmath.exp(0.5j * q * a - 0.5 * loss * theta)
    for Z in (Z_low, Z_top):
        g = 4 * np.pi * r_e * Z * theta / (a**2 * q)
        r, t = -1j * g / (1 + 1j * g), 1 / (1 + 1j * g)
        X = step * R
        R = r + t * t * X / (1 - r * X)
    return R


R_bare = 0j
for _ in range(200000):
    R_bare = add_cell(R_bare, 1.0)
full = {th: abs(add_cell(R_bare, th))**2 / abs(R_bare)**2
        for th in (0.25, 0.5, 1.0)}
assert abs(full[0.25] - 0.25) < 0.01
assert full[0.5] < 1e-4
assert abs(full[1.0] - 1) < 1e-6
cell_amplitude = abs(Z_top + Z_low * cmath.exp(0.5j * q * a))
single_R = (4 * np.pi * r_e * cell_amplitude / (a**2 * q))**2 / 4
assert abs(abs(R_bare)**2 / single_R - 1) < 0.02

# Other neglected effects, from the explicit sum. The outward shift and the
# extra vibration are given to the new layer alone, not to the bare surface.
phi_hot = q * a * (1 + expansion_per_K * heating_K)
S_hot = substrate(phi_hot)
hot = abs(S_hot + 0.5 * np.exp(1j * phi_hot))**2 / abs(S_hot)**2
assert abs(hot / np.cos(phi_hot / 2)**2 - 1) < 0.05
shift_phase = np.exp(1j * q * a * (1 + outward_shift))
shift_half = abs(S + 0.5 * shift_phase)**2 / abs(S)**2
shift_full = abs(S + shift_phase)**2 / abs(S)**2
assert abs(shift_half / (4 * np.sin(np.pi * outward_shift / 2)**2) - 1) < 0.01
damping = np.exp(-(q * extra_vibration)**2 / 2)
vibration_half = ratio(0.5 * damping)
early = abs(S - (1 - early_second_layer) + early_second_layer)**2 / abs(S)**2
assert abs(early - (1 - 4 * early_second_layer)**2) < 1e-3

print(f"layer spacing a = {a:.2f} nm; photon energy = {energy_keV:.1f} keV")
print(f"wavelength = {wavelength:.4f} nm; wavenumber k = {k:.2f} nm^-1")
print(f"anti-Bragg q = {q:.3f} nm^-1")
print(f"incidence angle = {np.degrees(np.arcsin(sin_alpha)):.2f} deg")
print(f"attenuation length = {attenuation_length/1e3:.0f} um")
print(f"amplitude loss per layer = {loss:.2e}")
print(f"substrate sum at anti-Bragg = {S.real:.5f} (units of f)")
print(f"time per layer = {layer_time_s:.0f} s")
for th, value in table:
    print(f"coverage {th:.2f}, time {th*layer_time_s:.1f} s: "
          f"I/I(0) = {value:.4f}")
print(f"I/I(0) below 0.01 for coverage {low:.3f} to {high:.3f}")
print(f"duration of that window = {(high-low)*layer_time_s:.2f} s")
print("random filling, units of |f|^2 per site:")
for th, coh, dif, tot in random_results:
    print(f"  coverage {th:.1f}: coherent {coh:.4f}, diffuse {dif:.4f}, "
          f"zone total {tot:.4f}")
print(f"island spacing = {spacing*a:.1f} nm ({spacing} cells)")
print(f"strongest diffuse peak at in-plane q = {diffuse_q:.3f} nm^-1")
print(f"detector opening = {opening_rad*1e3:.1f} mrad")
print(f"full opening along beam = {dq_along:.4f} nm^-1")
print(f"full opening across beam = {dq_across:.4f} nm^-1")
print(f"coherence length along beam = {coherence_along:.0f} nm")
print(f"coherence length across beam = {coherence_across:.0f} nm")
print(f"miscut along beam, one terrace per length = {miscut_limit_deg:.4f} deg")
print("half coverage, I/I(0) for separate coherent patches:")
print(f"  patch width {4*a:.2f} nm: {small_patch:.3f}")
print(f"  patch width {512*a:.0f} nm: {large_patch:.1e}")
print("no transport between layers, I/I(0):")
for amount, value in zip(amounts, poisson):
    print(f"  deposited {amount:.1f} layer: {value:.4f}")
print(f"second layer {early_second_layer:.2f} filled at one layer "
      f"deposited: I/I(0) = {early:.3f}")
print(f"point-atom cell amplitude = {cell_amplitude:.1f} electrons")
print(f"bare reflectivity, single scattering = {single_R:.2e}")
print(f"bare reflectivity, plane recursion = {abs(R_bare)**2:.2e}")
print("residual I/I(0) at half coverage from:")
print(f"  absorption+refraction+multiple scattering: {full[0.5]:.1e}")
print(f"  expansion {expansion_per_K:.0e} /K, heating {heating_K:.0f} K: "
      f"{hot:.1e}")
print(f"  outward shift {100*outward_shift:.0f} % of a: {shift_half:.1e}")
print(f"  extra vibration {extra_vibration:.2f} nm rms: "
      f"{vibration_half:.1e}")
print(f"completed layer still shifted outward: I/I(0) = {shift_full:.4f}")
print("PASS")
```

It prints:

```
layer spacing a = 0.39 nm; photon energy = 10.0 keV
wavelength = 0.1240 nm; wavenumber k = 50.68 nm^-1
anti-Bragg q = 8.055 nm^-1
incidence angle = 4.56 deg
attenuation length = 40 um
amplitude loss per layer = 1.23e-04
substrate sum at anti-Bragg = 0.50003 (units of f)
time per layer = 50 s
coverage 0.00, time 0.0 s: I/I(0) = 1.0000
coverage 0.25, time 12.5 s: I/I(0) = 0.2500
coverage 0.50, time 25.0 s: I/I(0) = 0.0000
coverage 0.75, time 37.5 s: I/I(0) = 0.2499
coverage 1.00, time 50.0 s: I/I(0) = 0.9998
I/I(0) below 0.01 for coverage 0.450 to 0.550
duration of that window = 5.00 s
random filling, units of |f|^2 per site:
  coverage 0.3: coherent 0.0400, diffuse 0.2100, zone total 0.2500
  coverage 0.5: coherent 0.0001, diffuse 0.2500, zone total 0.2500
island spacing = 49.9 nm (128 cells)
strongest diffuse peak at in-plane q = 0.126 nm^-1
detector opening = 1.0 mrad
full opening along beam = 0.0040 nm^-1
full opening across beam = 0.0507 nm^-1
coherence length along beam = 1560 nm
coherence length across beam = 124 nm
miscut along beam, one terrace per length = 0.0143 deg
half coverage, I/I(0) for separate coherent patches:
  patch width 1.56 nm: 0.952
  patch width 200 nm: 5.7e-05
no transport between layers, I/I(0):
  deposited 0.5 layer: 0.1354
  deposited 1.0 layer: 0.0183
second layer 0.05 filled at one layer deposited: I/I(0) = 0.640
point-atom cell amplitude = 59.7 electrons
bare reflectivity, single scattering = 7.43e-07
bare reflectivity, plane recursion = 7.45e-07
residual I/I(0) at half coverage from:
  absorption+refraction+multiple scattering: 2.0e-06
  expansion 1e-05 /K, heating 700 K: 1.2e-04
  outward shift 2 % of a: 3.9e-03
  extra vibration 0.01 nm rms: 1.1e-05
completed layer still shifted outward: I/I(0) = 1.0076
PASS
```
